# Attenuation length of a driven second-sound wave at high frequency: a numerical check

```python
"""
Result under test: a temperature wave obeying the telegraph equation
    tau*T_tt + T_t = c^2*tau*T_xx,
driven at real angular frequency omega, has amplitude attenuation length
    L = c*tau*sqrt(2 + 2*S),  S = sqrt(1 + 1/(omega*tau)^2),
which falls to 2*c*tau as omega*tau grows.
Symbols: c second-sound speed, tau resistive relaxation time, tau_n normal
scattering time, k complex wave number, L = 1/Im k.
Units: micrometre and nanosecond (1 um/ns = 1 km/s), frequency in GHz.
The kinetic model is a two-dimensional phonon gas of one speed sqrt(2)*c.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq


def length_formula(omega, c, tau):
    """Closed form under test."""
    s = np.sqrt(1 + 1 / (omega * tau) ** 2)
    return c * tau * np.sqrt(2 + 2 * s)


def wave_number(omega, c, tau, leak=0.0):
    """Decaying root of c^2 k^2 = (omega + i leak)(omega + i/tau)."""
    roots = np.roots([c**2, 0, -(omega + 1j * leak) * (omega + 1j / tau)])
    return roots[np.argmax(roots.imag)]


def simulate(omega, dx=0.02, size=16.0, duration=100.0):
    """Driven energy and flux equations in time, with c = tau = C = 1.
    Returns the measured decay length and the attenuation inferred from
    the cycle-averaged balance of the quadratic measure (T^2 + q^2)/2."""
    cells = int(round(size / dx))
    period = 2 * np.pi / omega
    per_cycle = int(np.ceil(period / (0.9 * dx)))
    dt = period / per_cycle
    steps = per_cycle * int(np.ceil(duration / period))
    temp, flux = np.zeros(cells + 1), np.zeros(cells)
    temp_amp = np.zeros(cells + 1, complex)
    flux_amp = np.zeros(cells, complex)
    for n in range(steps):
        flux = ((1 - dt / 2) * flux - dt / dx * np.diff(temp)) / (1 + dt / 2)
        temp[1:-1] -= dt / dx * np.diff(flux)
        temp[0] = np.sin(omega * (n + 1) * dt)
        if n >= steps - per_cycle:      # lock-in over the last full cycle
            temp_amp += temp * np.exp(1j * omega * (n + 1) * dt)
            flux_amp += flux * np.exp(1j * omega * (n + 0.5) * dt)
    near, far, mid = (int(round(x / dx)) for x in (1.0, 3.0, 2.0))
    length = 2.0 / np.log(abs(temp_amp[near]) / abs(temp_amp[far]))
    temp_mid = (temp_amp[mid] + temp_amp[mid + 1]) / 2
    q_mid = flux_amp[mid]
    balance = abs(q_mid) ** 2 / (2 * (temp_mid * np.conj(q_mid)).real)
    return length, balance


def kinetic_wave_number(omega, c, tau, tau_n, angles=48):
    """Least damped mode of the linear phonon kinetic equation, solved on
    discrete directions. Resistive scattering conserves energy only;
    normal scattering conserves energy and momentum."""
    v = np.sqrt(2) * c
    cosine = np.cos(np.pi * (np.arange(angles) + 0.5) / angles)
    one = np.eye(angles)
    mean = np.ones((angles, angles)) / angles
    drift = 2 * np.outer(cosine, cosine) / angles
    collision = (one - mean) / tau + (one - mean - drift) / tau_n
    matrix = np.linalg.solve(omega * one + 1j * collision, np.diag(cosine))
    inverse = np.linalg.eigvals(matrix)
    k = 1 / (v * inverse[np.argmax(abs(inverse))])
    return k if k.imag > 0 else -k


def kinetic_length(omega, c, tau, tau_n):
    return 1 / kinetic_wave_number(omega, c, tau, tau_n).imag


# Rough typical values for in-plane heat waves in graphite near 100 K
c, tau, tau_n = 3.0, 1.5, 0.02
heat_capacity = 0.3e6                   # J/(m^3 K), rough
limit = 2 * c * tau
tau_c = 1 / (1 / tau + 1 / tau_n)

# Time-domain solution against the closed form and the quadratic balance
simulated = []
for w in (0.5, 5.0):
    measured, balance = simulate(w)
    predicted = length_formula(w, 1.0, 1.0)
    assert abs(measured / predicted - 1) < 0.01
    assert abs(balance * measured - 1) < 0.01
    simulated.append((w, measured, predicted, 1 / balance))

# Closed form, monotonic fall, both limits and the first correction
grid = np.logspace(-3, 3, 61) / tau
lengths = np.array([1 / wave_number(w, c, tau).imag for w in grid])
assert np.allclose(lengths, length_formula(grid, c, tau), rtol=1e-9)
assert np.all(np.diff(lengths) < 0) and np.all(lengths > limit)
assert abs(lengths[-1] / limit - 1) < 1e-6
assert abs(lengths[0] / np.sqrt(2 * c**2 * tau / grid[0]) - 1) < 1e-3
excess = 1 / wave_number(50 / tau, c, tau).imag / limit - 1
assert abs(excess * 8 * 50**2 - 1) < 1e-3

# Telegraph free decay at real wave number k > 1/(2*c*tau): amplitude
# lifetime 2*tau. Longer waves relax without oscillating, at other rates.
for k_real in (0.6 / (c * tau), 5 / (c * tau)):
    free = np.roots([1, 1j / tau, -(c * k_real) ** 2])
    assert np.allclose(-1 / free.imag, 2 * tau, rtol=1e-9)
free_lifetime = -1 / free.imag[0]

# Kinetic equation: telegraph limit, diffusion limit, viscous damping
assert abs(kinetic_length(2.5, c, tau, 1e-5)
           / length_formula(2.5, c, tau) - 1) < 1e-3
assert abs(kinetic_length(1e-4, c, tau, tau_n)
           / np.sqrt(2 * c**2 * tau / 1e-4) - 1) < 1e-3
w, short = 8.0, 0.002
added = 1 / kinetic_length(w, c, tau, short) - 1 / length_formula(w, c, tau)
short_c = 1 / (1 / tau + 1 / short)
assert abs(added / (w**2 * short_c / (4 * c)) - 1) < 0.01
assert abs(kinetic_length(2.5, c, tau, tau_n)
           * kinetic_wave_number(2.5, c, tau, tau_n, 96).imag - 1) < 1e-8

# Frequency at which the kinetic length crosses 2*c*tau; the estimate
# drops terms of relative order 1/(omega*tau)^2, hence the tolerance
crossing = brentq(lambda w: kinetic_length(w, c, tau, tau_n) - limit, 0.5, 5)
crossing_estimate = (4 * tau**3 * tau_c) ** -0.25
assert abs(crossing / crossing_estimate - 1) < 0.08

# Heat leak into a substrate: conductance and thickness are rough.
# Only energy leaks here; escaping phonons also carry off momentum,
# which damps the flux and lowers the limit further.
conductance, thickness = 50e6, 1e-6     # W/(m^2 K), m
leak = conductance / (heat_capacity * thickness) * 1e-9
leak_limit = 2 * c / (1 / tau + leak)
assert abs(1 / wave_number(1e3, c, tau, leak).imag / leak_limit - 1) < 1e-4

# Other neglected effects
grain = 20.0                            # um, rough
grain_rate = np.sqrt(2) * c / grain
grain_limit = 2 * c / (1 / tau + grain_rate)
warm_tau, warm_tau_n = 0.1, 0.01        # ns, rough values near 300 K
warm_omega = 3 / warm_tau
warm_limit = 2 * c * warm_tau
warm_kinetic = kinetic_length(warm_omega, c, warm_tau, warm_tau_n)
warm_telegraph = length_formula(warm_omega, c, warm_tau)
one_percent = brentq(
    lambda w: 1 / wave_number(w, c, tau).imag / limit - 1.01, 0.1, 100)
f_main = 0.4
w_main = 2 * np.pi * f_main
k_main = wave_number(w_main, c, tau)
quantum = constants.h * f_main * 1e9 / (constants.k * 100)
conductivity = heat_capacity * (c * 1e3) ** 2 * tau * 1e-9

print("Time-domain test, c = tau = 1 (lengths in c*tau)")
for w, measured, predicted, from_balance in simulated:
    print(f" omega*tau={w:.1f}: simulated L={measured:.4f}, "
          f"formula={predicted:.4f}, from balance={from_balance:.4f}")
print("Graphite-like example near 100 K, rough inputs")
print(f"second-sound speed c = {c:.1f} km/s")
print(f"resistive time tau = {tau:.2f} ns")
print(f"normal time tau_N = {tau_n:.3f} ns")
print(f"combined time tau_C = {tau_c:.5f} ns")
print(f"heat capacity = {heat_capacity/1e6:.2f} MJ/(m^3 K)")
print(f"implied conductivity C*c^2*tau = {conductivity:.0f} W/(m K)")
print(f"limit 2*c*tau = {limit:.3f} um = {limit*1e3:.0f} nm")
print(f"decay length of quadratic measure = {limit/2:.3f} um")
print(f"telegraph amplitude lifetime, oscillating free decay = {free_lifetime:.3f} ns")
print("f(GHz) omega*tau L_telegraph(um) phase speed(km/s) L_kinetic(um)")
for f in (0.01, 0.05, 0.1, 0.2, 0.4, 1.0, 3.0):
    w = 2 * np.pi * f
    k = wave_number(w, c, tau)
    print(f" {f:5.2f} {w*tau:8.4f} {1/k.imag:10.4f} {w/k.real:10.4f} "
          f"{kinetic_length(w, c, tau, tau_n):10.4f}")
print(f"telegraph L within 1% of limit above f = "
      f"{one_percent/(2*np.pi):.4f} GHz, omega*tau = {one_percent*tau:.4f}")
print(f"at {f_main} GHz: Re k = {k_main.real:.5f} /um, "
      f"Im k = {k_main.imag:.5f} /um")
print(f"at {f_main} GHz: wavelength = {2*np.pi/k_main.real:.4f} um")
print(f"at {f_main} GHz: wavelengths per L = "
      f"{k_main.real/k_main.imag/(2*np.pi):.4f}")
print(f"at {f_main} GHz: viscous/resistive damping estimate = "
      f"{w_main**2*tau_c*tau/2:.4f}")
print(f"kinetic L crosses 2*c*tau at f = {crossing/(2*np.pi):.4f} GHz")
print(f"estimate of that crossing = {crossing_estimate/(2*np.pi):.4f} GHz")
print("Other neglected effects, rough inputs")
print(f"grain size = {grain:.0f} um, added rate = {grain_rate:.4f} /ns")
print(f"limit with diffuse grain boundaries = {grain_limit:.3f} um")
print(f"substrate conductance = {conductance/1e6:.0f} MW/(m^2 K)")
print(f"film thickness = {thickness*1e6:.1f} um, leak = {leak:.4f} /ns")
print(f"limit with substrate leak of energy only = {leak_limit:.3f} um")
print(f"near 300 K: tau = {warm_tau:.2f} ns, tau_N = {warm_tau_n:.3f} ns")
print(f"near 300 K: 2*c*tau = {warm_limit:.3f} um")
print(f"near 300 K, omega*tau = {warm_omega*warm_tau:.1f}, "
      f"f = {warm_omega/(2*np.pi):.3f} GHz:")
print(f" L telegraph = {warm_telegraph:.4f} um, "
      f"L kinetic = {warm_kinetic:.4f} um")
print(f"drive quantum / thermal energy at 100 K, {f_main} GHz = "
      f"{quantum:.2e}")
print("all tests passed")
```

It prints:

```
Time-domain test, c = tau = 1 (lengths in c*tau)
 omega*tau=0.5: simulated L=2.5435, formula=2.5440, from balance=2.5446
 omega*tau=5.0: simulated L=2.0094, formula=2.0099, from balance=2.0074
Graphite-like example near 100 K, rough inputs
second-sound speed c = 3.0 km/s
resistive time tau = 1.50 ns
normal time tau_N = 0.020 ns
combined time tau_C = 0.01974 ns
heat capacity = 0.30 MJ/(m^3 K)
implied conductivity C*c^2*tau = 4050 W/(m K)
limit 2*c*tau = 9.000 um = 9000 nm
decay length of quadratic measure = 4.500 um
telegraph amplitude lifetime, oscillating free decay = 3.000 ns
f(GHz) omega*tau L_telegraph(um) phase speed(km/s) L_kinetic(um)
  0.01   0.0942    21.7284     1.2426    21.7210
  0.05   0.4712    11.6408     2.3194    11.6126
  0.10   0.9425     9.9774     2.7061     9.9068
  0.20   1.8850     9.2923     2.9056     9.0685
  0.40   3.7699     9.0775     2.9744     8.2995
  1.00   9.4248     9.0126     2.9958     5.7741
  3.00  28.2743     9.0014     2.9995     1.7667
telegraph L within 1% of limit above f = 0.3705 GHz, omega*tau = 3.4918
at 0.4 GHz: Re k = 0.84497 /um, Im k = 0.11016 /um
at 0.4 GHz: wavelength = 7.4360 um
at 0.4 GHz: wavelengths per L = 1.2207
at 0.4 GHz: viscous/resistive damping estimate = 0.0935
kinetic L crosses 2*c*tau at f = 0.2152 GHz
estimate of that crossing = 0.2215 GHz
Other neglected effects, rough inputs
grain size = 20 um, added rate = 0.2121 /ns
limit with diffuse grain boundaries = 6.828 um
substrate conductance = 50 MW/(m^2 K)
film thickness = 1.0 um, leak = 0.1667 /ns
limit with substrate leak of energy only = 7.200 um
near 300 K: tau = 0.10 ns, tau_N = 0.010 ns
near 300 K: 2*c*tau = 0.600 um
near 300 K, omega*tau = 3.0, f = 4.775 GHz:
 L telegraph = 0.6081 um, L kinetic = 0.4520 um
drive quantum / thermal energy at 100 K, 0.4 GHz = 1.92e-04
all tests passed
```
